# Accelerator Coverage with Burial on the Wall of a Shrinking Cylinder: verification in Python

```python
"""Accelerator coverage on the wall of a shrinking cylinder, with burial.

Result under test: if the wall grows inward at speed v and accelerator is buried
at the rate k*theta*v per unit area, then d(theta)/dt = theta*v*(1/r - k), so
coverage rises only for r < 1/k, and
    theta(r) = theta0*(r0/r)*exp(-k*(r0 - r)).
Symbols: r radius (nm), r0 its start, theta coverage (0 to 1), theta0 its start,
k burial coefficient (1/nm), v growth speed (nm/s), a adsorption rate (1/s),
d loss rate that does not depend on growth (1/s).
The independent road is a polygonal front moved along its numerical normals,
with the accelerator counted segment by segment.
"""
import numpy as np
from scipy.constants import N_A, e
from scipy.integrate import quad
from scipy.special import lambertw

FARADAY = N_A * e                      # C/mol
MOLAR_MASS, DENSITY = 63.546, 8.96     # copper, g/mol and g/cm3
k = 1.0e-3                             # 1/nm
theta0 = 0.2
r_wide, r_narrow = 2500.0, 50.0        # nm
j_bare, j_full = 1.0, 10.0             # mA/cm2 at theta = 0 and theta = 1
site_density = 4.0                     # accelerator molecules per nm2 at theta = 1
depth = 25.0e3                         # nm
D_cu, c_cu, kappa = 5.0e-6, 0.8e-3, 0.5  # cm2/s, mol/cm3, S/cm


def current(theta):
    return j_bare + (j_full - j_bare) * theta


def speed(theta, time=0.0):
    """Growth speed in nm/s from Faraday's law, two electrons per atom."""
    return current(theta) * 1e-3 * MOLAR_MASS / DENSITY / (2 * FARADAY) * 1e7


def swinging_speed(theta, time):
    return speed(theta) * (1 + 0.5 * np.sin(time / 50.0))


def coverage(r, r0):
    return theta0 * r0 / r * np.exp(-k * (r0 - r))


def radius_at(level, r0):
    """Radius on the rising branch at which coverage reaches the level."""
    A = theta0 * r0 * np.exp(-k * r0)
    return float(-lambertw(-k * A / level, 0).real / k)


def track_front(r0, r_stop, law=speed, a=0.0, d=0.0, sides=120):
    """Move a polygon inward; count accelerator on every segment."""
    z = r0 * np.exp(2j * np.pi * np.arange(sides) / sides)
    length = np.abs(np.roll(z, -1) - z)
    amount = theta0 * length
    time, step = 0.0, r0 / 5000
    history = [(time, r0, theta0)]
    while history[-1][1] > r_stop:
        theta = amount / length
        v = law(theta, time)
        dt = step / v.mean()
        tangent = np.roll(z, -1) - np.roll(z, 1)
        inward = 1j * tangent / np.abs(tangent)
        z = z + inward * 0.5 * (v + np.roll(v, 1)) * dt
        amount = amount + dt * (a * (1 - theta) * length - (k * v + d) * amount)
        length = np.abs(np.roll(z, -1) - z)
        time += dt
        history.append((time, np.abs(z).mean(), amount.sum() / length.sum()))
    return np.array(history).T


# Wide via: closed solution, sign of the change, turning point, recovery, time
r_turn = 1 / k
theta_min = theta0 * k * r_wide * np.exp(1 - k * r_wide)
r_recover = radius_at(theta0, r_wide)
t, r, th = track_front(r_wide, 250.0)
front_error = np.max(np.abs(th / coverage(r, r_wide) - 1))
assert front_error < 2e-3              # first-order time stepping
middle = 0.5 * (r[1:] + r[:-1])
away = np.abs(middle - r_turn) > 2.0   # leave out the few steps at the minimum
assert np.all((np.diff(th) > 0)[away] == (middle < r_turn)[away])
low = np.argmin(th)
front_turn = r[low]
assert abs(front_turn - r_turn) < 2.0
assert abs(th[low] / theta_min - 1) < 2e-3
front_recover = np.interp(theta0, th[low:], r[low:])
assert abs(front_recover - r_recover) < 1.0


def time_to(radius):
    return quad(lambda x: 1 / speed(coverage(x, r_wide)), radius, r_wide)[0]


assert abs(t[-1] / time_to(r[-1]) - 1) < 3e-3

# The relation between coverage and radius does not depend on the speed law
ts, rs, ths = track_front(r_wide, 400.0, law=swinging_speed)
swing_error = np.max(np.abs(ths / coverage(rs, r_wide) - 1))
assert swing_error < 2e-3
assert abs(ts[-1] / time_to(rs[-1]) - 1) > 5e-3   # the timing does depend on it

# Narrow via: coverage rises from the start and saturates
r_full = radius_at(1.0, r_narrow)
tn, rn, thn = track_front(r_narrow, 9.0)
assert np.all(np.diff(thn) > 0)
assert np.max(np.abs(thn / coverage(rn, r_narrow) - 1)) < 2e-3
front_full = np.interp(1.0, thn, rn)
assert abs(front_full - r_full) < 0.05

# Buried accelerator equals what the wall has lost
buried = quad(lambda x: k * coverage(x, r_wide) * x, r_recover, r_wide)[0]
lost = r_wide * theta0 - r_recover * coverage(r_recover, r_wide)
assert abs(buried / lost - 1) < 1e-8
buried_fraction = buried / (r_wide * theta0)
copper_per_nm3 = DENSITY / MOLAR_MASS * N_A * 1e-21


def impurity_ppm(theta):
    return 1e6 * k * theta * site_density / copper_per_nm3


# Adsorption and growth-independent loss move the turning radius
a_small, d_small = 1.0e-5, 1.0e-4
shifted = []
for a, d in ((a_small, 0.0), (0.0, d_small)):
    _, rr, tt = track_front(r_wide, 600.0, a=a, d=d)
    i = np.argmin(tt)
    v_i = speed(tt[i])
    predicted = 1 / (k + d / v_i - a * (1 - tt[i]) / (tt[i] * v_i))
    assert 0 < i < len(tt) - 1 and abs(rr[i] - predicted) < 5.0
    assert abs(rr[i] - r_turn) > 20.0
    shifted.append(rr[i])
a_critical = theta0 * speed(theta0) * (k - 1 / r_wide) / (1 - theta0)
below = track_front(r_wide, 2490.0, a=0.9 * a_critical)[2]
above = track_front(r_wide, 2490.0, a=1.1 * a_critical)[2]
assert below[1] < below[0] and above[1] > above[0]


# Copper depletion and ohmic drop from mouth to bottom, uniform wall current
def path_factor(radius):
    """Integral over depth of (flux through section)/(wall flux), in cm."""
    return (depth**2 / radius + depth) * 1e-7


cells = 2000
dz = depth / cells
wall_below = 2 * np.pi * r_wide * dz * (np.arange(cells) + 0.5)
section = np.pi * r_wide**2
summed = np.sum((wall_below + section) / section) * dz * 1e-7
assert abs(summed / path_factor(r_wide) - 1) < 1e-6


def depletion_percent(radius):
    flux = current(coverage(radius, r_wide)) * 1e-3 / (2 * FARADAY)
    return 100 * flux * path_factor(radius) / D_cu / c_cu


def ohmic_mV(radius):
    return current(coverage(radius, r_wide)) * path_factor(radius) / kappa


t_turn, t_recover = time_to(r_turn), time_to(r_recover)
bottom_bound = speed(1.0) * t_recover / 1e3

print(f"Burial coefficient k: {k:.4f} 1/nm")
print(f"Threshold radius 1/k: {r_turn:.0f} nm = {r_turn/1e3:.2f} um")
print(f"Starting coverage: {theta0:.2f}")
print(f"Wide via, starting radius: {r_wide:.0f} nm; k*r0 = {k*r_wide:.2f}")
print(f"Narrow via, starting radius: {r_narrow:.0f} nm; k*r0 = {k*r_narrow:.2f}")
print(f"Current density, bare / saturated: {j_bare:.1f} / {j_full:.1f} mA/cm2")
print(f"Copper molar mass {MOLAR_MASS:.3f} g/mol, density {DENSITY:.2f} g/cm3")
print(f"Growth speed, bare / saturated: {speed(0):.3f} / {speed(1):.3f} nm/s")
for x in (2500.0, 2000.0, 1500.0, 1000.0, 500.0, 300.0):
    c = coverage(x, r_wide)
    print(f"Wide via r = {x:.0f} nm: coverage {c:.4f}, speed {speed(c):.3f} nm/s")
print(f"Wide via, minimum coverage: {theta_min:.4f}")
print(f"Wide via, minimum / starting coverage: {theta_min/theta0:.3f}")
print(f"Wide via, recovery radius: {r_recover:.1f} nm")
print(f"Wide via, saturation radius: {radius_at(1.0, r_wide):.1f} nm")
print(f"Time to threshold radius: {t_turn:.0f} s")
print(f"Time to recovery radius: {t_recover:.0f} s = {t_recover/60:.1f} min")
for x in (50.0, 25.0, 12.5):
    print(f"Narrow via r = {x:.1f} nm: coverage {coverage(x, r_narrow):.4f}")
print(f"Narrow via, saturation radius: {r_full:.2f} nm")
print(f"Front tracking, turning radius: {front_turn:.1f} nm")
print(f"Front tracking, recovery radius: {front_recover:.1f} nm")
print(f"Front tracking, narrow saturation radius: {front_full:.2f} nm")
print(f"Largest coverage error, steady law: {100*front_error:.3f} percent")
print(f"Largest coverage error, swinging law: {100*swing_error:.3f} percent")
print(f"Accelerator buried by recovery: {100*buried_fraction:.1f} percent")
print(f"Saturation density of accelerator: {site_density:.1f} molecules/nm2")
print(f"Buried molecules per Cu atom, start: {impurity_ppm(theta0):.2f} ppm")
print(f"Buried molecules per Cu atom, minimum: {impurity_ppm(theta_min):.2f} ppm")
print(f"Turning radius, adsorption {a_small:.0e} 1/s: {shifted[0]:.0f} nm")
print(f"Turning radius, extra loss {d_small:.0e} 1/s: {shifted[1]:.0f} nm")
print(f"Adsorption rate for rise at start: {a_critical:.2e} 1/s")
print(f"Its time constant: {1/a_critical:.0f} s")
print(f"Via depth: {depth/1e3:.0f} um")
print(f"Cu ion diffusivity {D_cu:.1e} cm2/s, concentration {c_cu*1e3:.1f} mol/L")
print(f"Electrolyte conductivity: {kappa:.1f} S/cm")
for name, x in (("start", r_wide), ("threshold", r_turn), ("recovery", r_recover)):
    print(f"At {name}: Cu depletion at bottom {depletion_percent(x):.1f} percent,"
          f" ohmic drop {ohmic_mV(x):.2f} mV")
print(f"Upper bound on bottom rise by recovery: {bottom_bound:.1f} um")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Burial coefficient k: 0.0010 1/nm
Threshold radius 1/k: 1000 nm = 1.00 um
Starting coverage: 0.20
Wide via, starting radius: 2500 nm; k*r0 = 2.50
Narrow via, starting radius: 50 nm; k*r0 = 0.05
Current density, bare / saturated: 1.0 / 10.0 mA/cm2
Copper molar mass 63.546 g/mol, density 8.96 g/cm3
Growth speed, bare / saturated: 0.368 / 3.675 nm/s
Wide via r = 2500 nm: coverage 0.2000, speed 1.029 nm/s
Wide via r = 2000 nm: coverage 0.1516, speed 0.869 nm/s
Wide via r = 1500 nm: coverage 0.1226, speed 0.773 nm/s
Wide via r = 1000 nm: coverage 0.1116, speed 0.737 nm/s
Wide via r = 500 nm: coverage 0.1353, speed 0.815 nm/s
Wide via r = 300 nm: coverage 0.1847, speed 0.978 nm/s
Wide via, minimum coverage: 0.1116
Wide via, minimum / starting coverage: 0.558
Wide via, recovery radius: 268.4 nm
Wide via, saturation radius: 42.8 nm
Time to threshold radius: 1812 s
Time to recovery radius: 2731 s = 45.5 min
Narrow via r = 50.0 nm: coverage 0.2000
Narrow via r = 25.0 nm: coverage 0.3901
Narrow via r = 12.5 nm: coverage 0.7706
Narrow via, saturation radius: 9.60 nm
Front tracking, turning radius: 1000.0 nm
Front tracking, recovery radius: 268.2 nm
Front tracking, narrow saturation radius: 9.60 nm
Largest coverage error, steady law: 0.056 percent
Largest coverage error, swinging law: 0.053 percent
Accelerator buried by recovery: 89.3 percent
Saturation density of accelerator: 4.0 molecules/nm2
Buried molecules per Cu atom, start: 9.42 ppm
Buried molecules per Cu atom, minimum: 5.26 ppm
Turning radius, adsorption 1e-05 1/s: 1101 nm
Turning radius, extra loss 1e-04 1/s: 870 nm
Adsorption rate for rise at start: 1.54e-04 1/s
Its time constant: 6478 s
Via depth: 25 um
Cu ion diffusivity 5.0e-06 cm2/s, concentration 0.8 mol/L
Electrolyte conductivity: 0.5 S/cm
At start: Cu depletion at bottom 10.0 percent, ohmic drop 0.15 mV
At threshold: Cu depletion at bottom 16.9 percent, ohmic drop 0.26 mV
At recovery: Cu depletion at bottom 85.4 percent, ohmic drop 1.32 mV
Upper bound on bottom rise by recovery: 10.0 um
ALL CHECKS PASSED
```
